# The harmonic Coulomb energy of one displaced oxygen in fluorite hafnia, part 2

We ask what energy it costs to displace oxygen ions in cubic fluorite hafnia. The ions are rigid points with formal charges $q=-2$ for O and $+4$ for Hf, in units of $e$. Lengths are in nm and $k_e=1.440$ eV nm. The lattice constant is $a=0.51$ nm, the Hf–O distance $R=0.2208$ nm and the O–O distance $d=a/2=0.255$ nm. Stiffness $k$ is defined by $\Delta E=ku^2/2$.

For one oxygen displaced by $\mathbf u$, with the other ions (charges $q_j$) fixed at $\mathbf R_j$ from its site,

$$\Delta E_2=\tfrac12k_e\,q\sum_{ab}u_aG_{ab}u_b,\qquad
G_{ab}=\sum_jq_j\frac{3R_{ja}R_{jb}-R_j^2\delta_{ab}}{R_j^5}.$$

$G$ is the second-derivative tensor of the other ions' potential $\phi$. Tetrahedral symmetry makes it isotropic and Laplace's equation makes it traceless, so $G=0$. The unit vectors $\mathbf n_i$ to the four Hf neighbours give $\sum_i\mathbf n_i\mathbf n_i=\tfrac43$ times the unit tensor. The next terms are

$$\Delta E=k_eq\left[B\,xyz+D\left(x^4+y^4+z^4-\tfrac35r^4\right)+O(u^6)\right].$$

At $u=0.01$ nm towards an Hf ion the cubic term is $-10.07$ meV.

A 1% stretch along $z$, with $x$ and $y$ fixed, gives $k_z=-84$ and $k_x=k_y=+42$ eV/nm².

If an oxygen moves together with its periodic images, one per cell of volume $V$, without a macroscopic field, a uniform density $+q/V$ is added to the rest and $-q/V$ to the moved lattice. Then

$$\nabla^2\phi_{\rm rest}=-\frac{4\pi q}{V},\qquad k_{\rm cell}=-\frac{4\pi}3\frac{k_eq^2}{V}.$$

Ewald's method splits a lattice sum into a short-ranged part and a Fourier series. The "direct block" in the numerical output is a rhombohedral block of O–Hf–O units along $[111]$, with $2N+1$ units along each edge.

Q: Phases of hafnia differ by shifts of many oxygens. Is the Coulomb energy then useless for telling them apart?

A: On the contrary, the many-ion case has a second-order energy. Let each oxygen $i$ move by $\mathbf u_i$. For a pair separated by $\mathbf R_{ij}$, write $T_{ij}$ for the tensor $(3\mathbf R_{ij}\mathbf R_{ij}-R_{ij}^2)/R_{ij}^5$. The second-order energy of the pair depends on the relative displacement:

$$\tfrac12k_eq^2(\mathbf u_i-\mathbf u_j)T_{ij}(\mathbf u_i-\mathbf u_j)
=k_eq^2\left[\tfrac12\mathbf u_iT_{ij}\mathbf u_i+\tfrac12\mathbf u_jT_{ij}\mathbf u_j-\mathbf u_iT_{ij}\mathbf u_j\right].$$

Sum over all pairs, including those with fixed Hf ions. The terms with the same displacement twice combine to $\tfrac12k_eq\,\mathbf u_iG\mathbf u_i$ for each oxygen, and these vanish. What is left is the interaction between the dipoles $q\mathbf u_i$:

$$\Delta E_2=-k_eq^2\sum_{i<j}\mathbf u_iT_{ij}\mathbf u_j .$$

Q: Give me a pattern that matters.

A: In the tetragonal phase of hafnia, columns of oxygens along $z$ are shifted alternately up and down. Label the oxygens by integers $(i,j,k)$ in units of $d$, and take the shifts $(-1)^{i+j}u$ along $z$. Every oxygen sees the same surroundings up to an overall sign. Half of each pair energy belongs to each partner, so the stiffness per oxygen is

$$k_{\rm col}=-k_eq^2S,\qquad S=\frac1{d^3}\sum_{(i,j,k)\neq0}(-1)^{i+j}\frac{3k^2-(i^2+j^2+k^2)}{(i^2+j^2+k^2)^{5/2}}=\frac{5.353}{d^3}.$$

With $d^3=0.01658$ nm³ this is $-1.440\times4\times5.353/0.01658=-1860$ eV/nm². The Ewald energy of the distorted cell gives the same value.

If all oxygens move together against fixed Hf ions, the dipole sum depends on the boundary. With short-circuited faces and no macroscopic field, the argument with a uniform density applies again. The volume per moved ion is now $d^3$:

$$k_{\rm pol}=-\frac{4\pi}3\frac{k_eq^2}{d^3}=-1455\ \text{eV/nm}^2 .$$

Both patterns lower the Coulomb energy, and at equal displacement the columns lower it more, by the ratio $5.353/4.189=1.28$. The polar orthorhombic phase of hafnia has another pattern, in which the oxygens do not all shift alike, so the second number is not its energy.

Q: Everything is now unstable or neutral. What keeps the ions at their sites?

A: The repulsion between electron shells. Take $V(r)=A\,e^{-r/\rho}$ between neighbouring Hf and O, with a rough range $\rho=0.03$ nm. The amplitude follows from zero pressure. The Coulomb energy per HfO₂ is $U=-131.4$ eV and scales as $1/R$. There are eight bonds per HfO₂, so

$$\frac{d}{dR}[U+8V]=-\frac UR+8V'=0\ \Rightarrow\ V'=\frac{U}{8R}=-74.4\ \text{eV/nm}.$$

The exponential form gives $V''=-V'/\rho=2480$ eV/nm².

For a central pair energy, the second derivative is $V''$ along the bond and $V'/R$ across it. Using $\sum_i\mathbf n_i\mathbf n_i=\tfrac43$ for the four neighbours,

$$k_{\rm rep}=\tfrac43V''+\left(4-\tfrac43\right)\frac{V'}R=\tfrac43\left(V''+\frac{2V'}R\right)=2408\ \text{eV/nm}^2 .$$

Here one sees the division of labour. The tetrahedral symmetry makes this stiffness isotropic too. The bracket is the Laplacian of $V$. For $1/r$ it would be $2/R^3-2/R^3=0$, and for the exponential it is not zero. At $u=0.01$ nm the harmonic part of the repulsion costs $2408\times10^{-4}/2$ eV $=120$ meV. The exponential also has odd terms. Towards an Hf ion they add about 18 meV, which more than offsets the cubic Coulomb term of $-10$ meV.

Q: Real oxygen ions are soft. Their electrons respond when a neighbour moves.

A: Of the corrections estimated here, this is the largest after the repulsion. Give each oxygen a polarizability volume $\alpha=0.002$ nm³, a rough value, and leave Hf unpolarizable. In the undistorted crystal the field at each oxygen is zero, so there are no dipoles to begin with. The displaced ion acts as a dipole $q\mathbf u$ and produces fields $\mathbf E_j$ at the other oxygens. The induced dipoles $\boldsymbol\mu_j$ minimize

$$k_e\left[\sum_j\frac{\mu_j^2}{2\alpha}-\frac12\sum_{i\neq j}\boldsymbol\mu_iT_{ij}\boldsymbol\mu_j-\sum_j\boldsymbol\mu_j\cdot\mathbf E_j\right].$$

At the minimum $\boldsymbol\mu_j/\alpha-\sum_iT_{ji}\boldsymbol\mu_i=\mathbf E_j$. Multiplying by $\boldsymbol\mu_j/2$ and summing shows that the first two terms equal $\tfrac12\sum_j\boldsymbol\mu_j\cdot\mathbf E_j$, so the energy is $-\tfrac12k_e\sum_j\boldsymbol\mu_j\cdot\mathbf E_j$. It is of second order in $u$ and negative.

For an estimate, neglect the interaction of the induced dipoles and keep the six nearest oxygens. The squared field is $4q^2u^2/d^6$ at the two on the axis of displacement and $q^2u^2/d^6$ at the other four, in total $12q^2u^2/d^6$. Hence $k\approx-12k_e\alpha q^2/d^6=-503$ eV/nm². The self-consistent solution for a cube of 729 oxygens gives $-819$ eV/nm², and it differs by $-3.5$ eV/nm² from that for 343. The last digit is not converged: the limit for the infinite crystal is about $-822$ eV/nm². So polarization does produce a second-order energy for one displaced oxygen. It is electrostatic in origin, and it is outside the statement about rigid point ions.

With repulsion, the stiffness of one oxygen becomes $2408-819=1589$ eV/nm² for this cube, and about 3 eV/nm² less for the infinite crystal. This number depends strongly on the rough inputs. A range $\rho=0.04$ nm in place of 0.03 nm would give about 760 eV/nm², and a polarizability of 0.0005 nm³ on each Hf would lower the stiffness by about 230 eV/nm².

Q: You also assumed that no foreign charge sits at the oxygen site. Electron clouds have tails.

A: Then the trace is not zero. If the neighbours have electron density $n$ at the site, their charge density there is $-n$. Poisson's equation and the cubic surroundings give $G_{xx}=4\pi n/3$, hence

$$k_{\rm ov}=\frac{4\pi}3k_eq\,n .$$

As a rough model, give each of the six nearest oxygens a Gaussian cloud of 8 electrons with width $\sigma=0.07$ nm:

$$n=6\times8\times\frac{e^{-d^2/2\sigma^2}}{(2\pi)^{3/2}\sigma^3}=11.7\ \text{nm}^{-3},\qquad k_{\rm ov}=-141\ \text{eV/nm}^2 .$$

The density depends exponentially on $d^2/\sigma^2$, so this is an order of magnitude. I do not add it to the total, because the repulsion is an effective description of overlapping shells and may already contain part of it.

Q: Then go back to the columns. Does the repulsion win there?

A: For rigid ions and the chosen range $\rho=0.03$ nm it does. The Hf ions are fixed and the repulsion acts between Hf and O, so each oxygen keeps $k_{\rm rep}$. The sum is $2408-1860=548$ eV/nm² per oxygen, and the cubic structure resists this distortion. The margin depends on the rough range: with the amplitude again set by zero pressure, the sum reaches zero near $\rho=0.036$ nm and is negative for a longer range.

Polarization changes the answer. A half-turn about $z$ through any oxygen leaves the pattern unchanged, so the fields at the oxygens point along $z$. Let each oxygen have the rigid-ion dipole $p=qu$ and an induced dipole $\mu$, both alternating with the columns. The energy per oxygen is

$$\frac{k_e}2\left[-S(p+\mu)^2+\frac{\mu^2}\alpha\right].$$

Its derivative with respect to $\mu$ vanishes when $\mu=\alpha S(p+\mu)$, so $p+\mu=p/(1-\alpha S)$. Inserting this,

$$\frac{k_e}2\,\frac{-Sp^2+\alpha S^2p^2}{(1-\alpha S)^2}=-\frac{k_e}2\frac{Sp^2}{1-\alpha S}.$$

The stationary point is a minimum for $\alpha S<1$. Here $\alpha S=0.646$, and the Coulomb stiffness grows from $-1860$ to $-1860/0.354\approx-5250$ eV/nm². With the repulsion the total is about $-2840$ eV/nm², and the cubic structure is unstable against the column pattern.

Q: A sign that flips with a rough parameter does not convince me.

A: Nor should it count as a prediction. The sign changes where $1860/(1-\alpha S)=2408$, that is at $\alpha S=0.228$, or $\alpha=0.0007$ nm³ with everything else held fixed. The chosen value is about three times larger. The negative sign agrees with the existence of a tetragonal phase with shifted columns, but it does not single that phase out. With the same $\alpha$, and no macroscopic field, the shift of all oxygens together has $\alpha\cdot4\pi/(3d^3)=0.505$ in place of $\alpha S$, and its total stiffness $2408-1455/0.495\approx-530$ eV/nm² is negative too. The magnitudes rest on point dipoles at close range, formal charges and a rough repulsion. What does not rest on these values is the structure of the rigid-ion Coulomb part: its harmonic energy in the cubic lattice comes entirely from the coupling between displaced ions.

Q: How far does an oxygen move at room temperature, and does the cubic term matter there?

A: Treat it as an independent oscillator with the single-ion stiffness $k=1589$ eV/nm² and mass $m$ of 16 atomic mass units. Its quantum is $\hbar\omega=\hbar\sqrt{k/m}=64$ meV, while $k_BT=26$ meV at 300 K, so the quantum formula is needed. Half of the mean energy $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$ is potential energy $\tfrac12k\langle u_x^2\rangle$:

$$\langle u_x^2\rangle=\frac{\hbar\omega}{2k}\coth\frac{\hbar\omega}{2k_BT},\qquad \sqrt{\langle u_x^2\rangle}=0.0049\ \text{nm}.$$

For a displacement of this length towards Hf, the cubic Coulomb term is $0.49^3\times10.07\approx1.2$ meV, small against $k_BT$. In a crystal the oxygens are coupled, so this is a scale and not a computed vibration amplitude.

Q: How much of this may I apply to a hafnia capacitor?

A: The lattice constant is close to that of cubic hafnia, but the charges are formal ones, and the bonds in the real oxide are partly covalent. Bulk hafnia is monoclinic at room temperature, and ferroelectric films contain the polar orthorhombic phase. Their oxygen sites lack tetrahedral symmetry, so the cancellation does not hold there even for point ions. In the model a 1% stretch already gives a rigid-ion Coulomb stiffness of $-84$ eV/nm² along the stretch, about 5% of the single-ion stiffness of 1589 eV/nm². The repulsion changes by a similar amount under the same stretch, about $-7$ eV/nm² along it and $-80$ eV/nm² across it. Two assumptions move the number far more. One is that of bare point ions: repulsion and polarization take the stiffness of one oxygen from zero to roughly 1600 eV/nm² with the parameters chosen here, and to about half of that with a repulsion range of 0.04 nm. The other is the cubic structure. In the monoclinic and polar phases half of the oxygens have only three near Hf neighbours, lying roughly in a plane with the oxygen. Three such ions at the distance $R$ and at equal angles of 120°, taken alone, give a Coulomb stiffness of about $+3200$ eV/nm² across the plane and $-1600$ eV/nm² within it. In the real phases the angles are unequal and more distant ions contribute, so the two directions within the plane can differ strongly. The estimate shows only the scale, which is thousands of eV/nm². The vanishing Coulomb term is therefore no evidence that oxygen is mobile in such a film. The main computed values are listed in the numerical output below.

## Computed results

```
Coulomb constant ke: 1.439965 eV nm
lattice constant a (rough): 0.51 nm
oxygen charge: -2 e
hafnium charge: 4 e
Hf-O distance: 0.22084 nm
O-O distance: 0.255 nm
displacement u: 0.01 nm
radial gradient from one Hf neighbour: 742.8 e/nm^3
radial stiffness from one Hf neighbour: -2139 eV/nm^2
largest |G|, Ewald (difference-step error): 3.1e-03 e/nm^3
largest |G|, direct block N=10: 2.73e-01 e/nm^3
largest |G|, direct block N=20: 7.17e-02 e/nm^3
largest |G|, direct block N=40: 1.84e-02 e/nm^3
cubic coefficient B: 1.817e+04 e/nm^4
quartic coefficient D: -4.323e+04 e/nm^5
energy, u toward Hf: -10.4 meV
energy, u away from Hf: 9.736 meV
energy, u along [100]: 0.4977 meV
cubic term toward Hf: -10.07 meV
quartic term along [111]: -0.332 meV
quartic term along [100]: 0.498 meV
shift with Ewald splitting: 5.1e-12 meV
stretch of z axis: 1 %
stretched: G_zz Ewald: 29.07 e/nm^3
stretched: G_zz direct: 29.07 e/nm^3
stretched: stiffness along z: -83.71 eV/nm^2
stretched: stiffness along x: 41.87 eV/nm^2
periodic-image stiffness, 12-ion cell: -181.9 eV/nm^2
periodic-image stiffness, 96-ion cell: -22.73 eV/nm^2
dipole sum S times (O-O distance)^3: 5.35334 (no unit)
alternating columns, Coulomb stiffness per O: -1860 eV/nm^2
all O together, Coulomb stiffness per O: -1455 eV/nm^2
Coulomb energy per HfO2, Ewald: -131.422 eV
Coulomb energy per HfO2, direct block: -131.422 eV
repulsion range (rough): 0.03 nm
V' at the Hf-O distance: -74.39 eV/nm
V'' at the Hf-O distance: 2480 eV/nm^2
repulsion stiffness of one O: 2408 eV/nm^2
repulsion energy at u, harmonic: 120.4 meV
cloud width (rough): 0.07 nm
electrons per cloud (rough): 8 
neighbour electron density at O site: 11.67 1/nm^3
overlap stiffness: -140.8 eV/nm^2
oxygen polarizability volume (rough): 0.002 nm^3
polarization stiffness, 729 oxygens: -819.1 eV/nm^2
shift from 343 to 729 oxygens: -3.5 eV/nm^2
single O: repulsion + polarization: 1589 eV/nm^2
columns: repulsion + rigid-ion Coulomb: 548.2 eV/nm^2
columns: polarization feedback alpha*S: 0.6457 (no unit)
columns: Coulomb with polarization: -5249 eV/nm^2
columns: repulsion + polarized Coulomb: -2841 eV/nm^2
temperature: 300 K
thermal energy: 25.85 meV
oxygen vibration quantum: 64.43 meV
rms oxygen displacement per axis: 0.0049 nm
```
